# Silicon Film Subbands from Bulk Bloch Functions: Scheme and Convergence: a program that tests the result

```python
# Result under test: electron subbands of a (001) silicon film follow from an
# expansion in bulk Bloch functions |n,kz>. With every band and every kz the
# expansion equals a direct supercell calculation; for a high barrier the target
# is the Hamiltonian projected on the conduction bands, approached from above.
# Symbols: a lattice constant, N period of the film cell in units of a,
# T film thickness, U0 barrier height, w(z) = 0 in the film and 1 outside,
# k in units of 2 pi/a, energies in eV, lengths in nm, masses in free masses.
import numpy as np
from scipy import constants as sc
from scipy.linalg import eigh, block_diag
from scipy.optimize import minimize_scalar, brentq

A = 0.543
RY = sc.physical_constants['Rydberg constant times hc in eV'][0]
FORM = {3: -0.21 * RY, 8: 0.04 * RY, 11: 0.08 * RY}
H2 = sc.hbar**2 / (2 * sc.m_e) / sc.e * 1e18      # hbar^2/2m in eV nm^2
EU = H2 * (2 * np.pi / A)**2                    # kinetic energy at k = 1
CUT, CUT_HI = 24.5, 41.5                        # cutoffs on |k+G|^2
r = np.arange(-7, 8)
GALL = np.array(np.meshgrid(r, r, r, indexing='ij')).reshape(3, -1).T
par = GALL % 2
GALL = GALL[(par[:, 0] == par[:, 1]) & (par[:, 1] == par[:, 2])]


def bulk(k, cutoff=CUT, kref=None):
    """Bulk bands at k; kref fixes the plane-wave set for derivatives."""
    k = np.asarray(k, float)
    kref = k if kref is None else np.asarray(kref, float)
    G = GALL[((kref + GALL)**2).sum(1) <= cutoff]
    D = G[:, None, :] - G[None, :, :]
    s = (D**2).sum(-1)
    V = sum(v * (s == n) for n, v in FORM.items())
    H = V * np.cos(np.pi / 4 * D.sum(-1))
    H = H + np.diag(EU * ((k + G)**2).sum(1))
    e, c = eigh(H)
    return G, e, c


def valley(cutoff):
    """Position and energy of the conduction minimum on the kz axis."""
    o = minimize_scalar(lambda q: bulk([0, 0, q], cutoff, [0, 0, 0.85])[1][4],
                        bounds=(0.7, 0.98), method='bounded',
                        options={'xatol': 1e-7})
    return o.x, o.fun


def film(kpar, N, T, keep=None, cutoff=CUT, refpar=None):
    """Bulk energies and matrix of w(z) in the Bloch basis."""
    refpar = kpar if refpar is None else refpar
    rows, blocks, en, kz, band = [], [], [], [], []
    for j in range(-N + 1, N + 1):
        G, e, c = bulk([*kpar, j / N], cutoff, [*refpar, j / N])
        m = len(e) if keep is None else keep
        rows.append(np.column_stack([G[:, 0], G[:, 1], j + N * G[:, 2]]))
        blocks.append(c[:, :m])
        en.append(e[:m])
        kz.append(np.full(m, j / N))
        band.append(np.arange(m))
    rows, C = np.vstack(rows), block_diag(*blocks)
    en, kz, band = map(np.concatenate, (en, kz, band))
    Y = np.zeros_like(C)
    for hk in np.unique(rows[:, :2], axis=0):
        sel = np.where((rows[:, :2] == hk).all(1))[0]
        m = rows[sel, 2][:, None] - rows[sel, 2][None, :]
        # np.sinc(x) = sin(pi x)/(pi x)
        prof = (m == 0) - T / (N * A) * np.sinc(m * T / (N * A))
        Y[sel] = prof @ C[sel]
    return en, C.T @ Y, kz, band


def levels(f, U0, mask, count=4, vectors=False):
    i = np.where(mask)[0]
    H = U0 * f[1][np.ix_(i, i)] + np.diag(f[0][i])
    return eigh(H, subset_by_index=[0, count - 1],
                eigvals_only=not vectors)


def supercell(N, T):
    """Direct plane-wave matrices from atom positions and quadrature."""
    K = np.array([(h, k, j) for h in range(-5, 6) for k in range(-5, 6)
                  if (h - k) % 2 == 0 for j in range(-5 * N, 5 * N + 1)
                  if h * h + k * k + (j / N)**2 <= CUT])
    p = np.arange(2 * N)
    sites = np.column_stack([p / 2, 0 * p, p / 2])
    atoms = np.vstack([sites + 0.125, sites - 0.125])
    D = K[:, None, :] - K[None, :, :]
    Q = D / np.array([1, 1, N])
    s = (Q**2).sum(-1)
    H = np.diag(EU * ((K / np.array([1, 1, N]))**2).sum(1))
    for n, v in FORM.items():
        i, j = np.where(np.abs(s - n) < 1e-9)
        phase = np.exp(-2j * np.pi * Q[i, j] @ atoms.T).mean(1)
        H[i, j] += v * phase.real
    x, g = np.polynomial.legendre.leggauss(120)
    L = N * A
    z = T / 2 + (L - T) / 4 * (x + 1)
    mm = np.arange(10 * N + 1)
    tab = 2 / L * np.cos(2 * np.pi * np.outer(mm, z) / L) @ (g * (L - T) / 4)
    same = (D[:, :, 0] == 0) & (D[:, :, 1] == 0)
    return H, np.where(same, tab[np.abs(D[:, :, 2])], 0.0)


def valence_shift(f, U0, E, psi, cond):
    """Second-order valence sum with bulk energies; a shift only at low U0."""
    v, c = np.where(~cond)[0], np.where(cond)[0]
    coupling = U0 * f[1][np.ix_(v, c)] @ psi
    return np.sum(coupling**2 / (E - f[0][v]))


def well(mass, T, U0, mbar):
    """Lowest level of a finite square well."""
    def match(E):
        k = np.sqrt(E * mass / H2)
        q = np.sqrt((U0 - E) * mbar / H2)
        return k / mass * np.sin(k * T / 2) - q / mbar * np.cos(k * T / 2)
    top = min(H2 * np.pi**2 / (mass * T**2), U0)
    return brentq(match, 1e-10, top * (1 - 1e-10))


# Bulk silicon
ref = [0, 0, 0.85]
K0, EC = valley(CUT)
EV = bulk([0, 0, 0])[1][3]
d = 0.02
cl = sum(bulk([0, 0, K0 + s * d], CUT, ref)[1][4] for s in (-1, 1)) - 2 * EC
ct = 2 * (bulk([d, 0, K0], CUT, ref)[1][4] - EC)
ML, MT = 2 * EU * d**2 / cl, 2 * EU * d**2 / ct
EC_hi = valley(CUT_HI)[1]
gap_hi = EC_hi - bulk([0, 0, 0], CUT_HI)[1][3]
ev_out, ev_in = (bulk([0, 0, 0], c)[1][3] for c in (19.9, 20.5))
gap_old = valley(19.9)[1] - ev_out
print(f"lattice constant {A} nm, kinetic unit {EU:.4f} eV")
print("form factors (Ry):", *[f"{v / RY:.2f}" for v in FORM.values()])
print(f"bulk gap: cutoff 19.9 {gap_old:.4f}, {CUT} {EC - EV:.4f}, "
      f"{CUT_HI} {gap_hi:.4f} eV")
print(f"shell |G|^2 = 20 lowers valence top by {1e3 * (ev_out - ev_in):.1f} meV")
assert 0.6 < EC - EV < 1.4 and abs(gap_hi - EC + EV) < 0.05
print(f"valley at {K0:.4f} (2pi/a), masses ml {ML:.3f}, mt {MT:.3f} m0")

# Small film: expansion against direct supercell
n, t, low, high = 5, 1.5, 0.5, 3.0
f = film((0, 0), n, t)
H0, Wd = supercell(n, t)
assert len(H0) == len(f[0])
full_low = eigh(H0 + low * Wd, eigvals_only=True)
lcbb_low = levels(f, low, f[3] >= 0, len(H0))
dev = np.abs(full_low - lcbb_low).max()
assert dev < 1e-7
print(f"small film: T {t} nm, period {n * A:.3f} nm, basis {len(H0)}")
print(f"all levels, expansion minus supercell, max {dev:.1e} eV")
cond = f[3] >= 4
e_c, v_c = levels(f, low, cond, 2, True)
true_shift = full_low[8 * n] - e_c[0]
est_shift = valence_shift(f, low, e_c[0], v_c[:, 0], cond)
print(f"valence shift at {low} eV barrier: true {1e3 * true_shift:.3f} meV, "
      f"estimate {1e3 * est_shift:.3f} meV")
assert true_shift >= -1e-9
assert abs(est_shift - true_shift) < 0.35 * true_shift + 1e-5
full_high = eigh(H0 + high * Wd, eigvals_only=True)
in_gap = np.sum((full_high > EV + 0.05) & (full_high < EC - 0.05))
clean = np.sum((full_low > EV + low + 0.01) & (full_low < EC - 0.01))
print(f"all-band states in film gap at {high} eV barrier: {in_gap}")
print(f"states between lifted valence top and Ec at {low} eV: {clean}")
assert in_gap > 0 and clean == 0
occ = eigh(H0, subset_by_index=[0, 8 * n - 1])[1]
P = np.eye(len(H0)) - occ @ occ.T
Hp = P @ (H0 + high * Wd) @ P + 1e3 * occ @ occ.T
direct_c = eigh((Hp + Hp.T) / 2, eigvals_only=True, subset_by_index=[0, 3])
devp = np.abs(direct_c - levels(f, high, cond)).max()
print(f"conduction-projected levels, max difference {devp:.1e} eV")
assert devp < 1e-6

# Worked example
N, T, U0 = 10, 3.0, 3.0
f = film((0, 0), N, T)
en, W, kz, band = f
cond = band >= 4
E, vec = levels(f, U0, cond, 4, True)
psi = vec[:, 0]
ic = np.where(cond)[0]
outside = psi @ W[np.ix_(ic, ic)] @ psi
print(f"example: T {T} nm, barrier {U0} eV, period {N * A:.2f} nm")
print(f"kz points {2 * N}, complete conduction basis {cond.sum()}")
print("levels above Ec (meV):", *[f"{1e3 * (x - EC):.2f}" for x in E])
print(f"valley splitting {1e3 * (E[1] - E[0]):.2f} meV, "
      f"probability outside film {outside:.5f}")
print("conduction bands, basis size, errors of levels 1 and 2 (meV)")
last = np.full(4, np.inf)
for nc in (1, 2, 3, 4, 6, 10, 20):
    mask = cond & (band < 4 + nc)
    x = levels(f, U0, mask)
    assert np.all(x >= E - 1e-8) and np.all(x <= last + 1e-8)
    last = x
    err = 1e3 * (x - E)
    print(f"  {nc:2d} {mask.sum():4d} {err[0]:9.3f} {err[1]:9.3f}")
assert err[0] < 2.0
dist = np.minimum(np.abs((kz - K0 + 1) % 2 - 1),
                  np.abs((kz + K0 + 1) % 2 - 1))
print("window (2pi/a), kz points, errors of levels 1 and 2 (meV), 10 bands")
last = np.full(4, np.inf)
for win in (0.12, 0.22, 0.32, 0.42, 0.62, 1.0):
    mask = cond & (band < 14) & (dist <= win)
    x = levels(f, U0, mask)
    assert np.all(x >= E - 1e-8) and np.all(x <= last + 1e-8)
    last = x
    err = 1e3 * (x - E)
    print(f"  {win:.2f} {len(np.unique(kz[mask])):3d} "
          f"{err[0]:9.3f} {err[1]:9.3f}")
base = last


def ten_bands(kpar=(0, 0), N=N, T=T, **kw):
    g = film(kpar, N, T, keep=14, **kw)
    return levels(g, U0, g[3] >= 4)


long = ten_bands(N=15)
print(f"period {15 * A:.3f} nm, 10 bands: changes of levels 1, 2 "
      f"{1e3 * (long[0] - base[0]):.3f}, {1e3 * (long[1] - base[1]):.3f} meV")
assert np.abs(long[:2] - base[:2]).max() < 2e-3
fine = ten_bands(cutoff=CUT_HI)
dcut = (fine[:2] - EC_hi) - (base[:2] - EC)
print(f"cutoff {CUT_HI}, 10 bands: changes {1e3 * dcut[0]:.3f}, "
      f"{1e3 * dcut[1]:.3f} meV")
assert np.abs(dcut).max() < 8e-3

# Physical reading of the levels
pair = E[:2].mean() - EC
ema = well(ML, T, U0, ML)
print(f"pair mean {1e3 * pair:.2f} meV, finite well {1e3 * ema:.2f} meV")
assert abs(pair / ema - 1) < 0.30
dk = 0.03
moved = ten_bands((dk, 0), refpar=(0, 0))
m_in = EU * dk**2 / (moved[:2].mean() - base[:2].mean())
print(f"in-plane mass along kx, mean of first pair {m_in:.3f} m0")
assert abs(m_in / MT - 1) < 0.20
side = ten_bands((K0, 0))
assert side[0] > E[0]
print(f"first side-valley level {1e3 * (side[0] - EC):.2f} meV (10 bands), "
      f"finite well {1e3 * well(MT, T, U0, MT):.2f} meV")

# Effects left out of the example
vs = valence_shift(f, U0, E[0], psi, cond)
print(f"valence sum with bulk energies, not a shift estimate: {1e3 * vs:.2f} meV")
for dT in (-A / 4, A / 4):
    x = ten_bands(T=T + dT)
    print(f"T {T + dT:.3f} nm: pair mean {1e3 * (x[:2].mean() - EC):.2f}, "
          f"splitting {1e3 * (x[1] - x[0]):.2f} meV (10 bands)")
m_ox, eps_s, eps_ox, sheet = 0.5, 11.7, 3.9, 5e12
dm = well(ML, T, U0, m_ox) - ema
bend = sc.e * sheet * 1e4 * T * 1e-9 / (8 * eps_s * sc.epsilon_0)
gam = (eps_s - eps_ox) / (eps_s + eps_ox)
image = -np.log(1 - gam) * sc.e / (4 * np.pi * sc.epsilon_0 * eps_s * T * 1e-9)
print(f"barrier mass {m_ox} m0: finite-well shift {1e3 * dm:.2f} meV")
print(f"sheet density {sheet:.1e} cm^-2, permittivities {eps_s}, {eps_ox}")
print(f"band bending, centre to surface {1e3 * bend:.2f} meV, image energy at centre {1e3 * image:.2f} meV")
print(f"thermal energy at 300 K {1e3 * sc.k * 300 / sc.e:.2f} meV")
print("tests ok")
```

Output:

```
lattice constant 0.543 nm, kinetic unit 5.1013 eV
form factors (Ry): -0.21 0.04 0.08
bulk gap: cutoff 19.9 0.7685, 24.5 0.8142, 41.5 0.8202 eV
shell |G|^2 = 20 lowers valence top by 61.8 meV
valley at 0.8536 (2pi/a), masses ml 0.873, mt 0.185 m0
small film: T 1.5 nm, period 2.715 nm, basis 1277
all levels, expansion minus supercell, max 6.2e-13 eV
valence shift at 0.5 eV barrier: true 0.101 meV, estimate 0.094 meV
all-band states in film gap at 3.0 eV barrier: 3
states between lifted valence top and Ec at 0.5 eV: 0
conduction-projected levels, max difference 1.3e-13 eV
example: T 3.0 nm, barrier 3.0 eV, period 5.43 nm
kz points 20, complete conduction basis 2487
levels above Ec (meV): 41.11 41.67 163.81 166.53
valley splitting 0.56 meV, probability outside film 0.00099
conduction bands, basis size, errors of levels 1 and 2 (meV)
   1   20     5.415    46.350
   2   40     0.256     0.353
   3   60     0.172     0.353
   4   80     0.144     0.296
   6  120     0.092     0.190
  10  200     0.044     0.069
  20  400     0.012     0.017
window (2pi/a), kz points, errors of levels 1 and 2 (meV), 10 bands
  0.12   4   230.639   243.014
  0.22   7     4.673     5.121
  0.32   9     3.192     3.246
  0.42  11     1.317     0.805
  0.62  15     0.607     0.331
  1.00  20     0.044     0.069
period 8.145 nm, 10 bands: changes of levels 1, 2 -0.017, -0.020 meV
cutoff 41.5, 10 bands: changes -0.064, -0.079 meV
pair mean 41.39 meV, finite well 40.99 meV
in-plane mass along kx, mean of first pair 0.186 m0
first side-valley level 173.00 meV (10 bands), finite well 163.53 meV
valence sum with bulk energies, not a shift estimate: 0.19 meV
T 2.864 nm: pair mean 45.12, splitting 1.27 meV (10 bands)
T 3.136 nm: pair mean 38.13, splitting 0.77 meV (10 bands)
barrier mass 0.5 m0: finite-well shift 1.52 meV
sheet density 5.0e+12 cm^-2, permittivities 11.7, 3.9
band bending, centre to surface 29.00 meV, image energy at centre 28.44 meV
thermal energy at 300 K 25.85 meV
tests ok
```
